# Appendix: Stationary phase step of a high-pass/low-pass phase shifter

## A.1 Conventions and the general statement

A phase-shifter bit switches a signal between two linear two-ports, and its phase step is the difference between their transmission phases. Voltages and currents vary as $e^{j\omega t}$, so a delay is a negative phase. Source and load have the same real, frequency-independent impedance $Z_0$. Impedances are normalized by dividing by $Z_0$, and admittances by multiplying by it. The circuit elements are ideal and lumped. An open switch couples nothing, and a closed switch has no impedance until Section A.5. With the centre frequency $f_0=\omega_0/2\pi$, frequency is measured by

$$\nu=f/f_0,\qquad u=\ln\nu .$$

Take any network of finitely many resistors, inductors and capacitors and call it state L. Form state H by replacing each inductance $L$ by a capacitance $1/(\omega_0^2L)$ and each capacitance $C$ by an inductance $1/(\omega_0^2C)$, leaving the resistors unchanged. An impedance $j\omega_0L\nu$ then becomes $-j\omega_0L/\nu$, and an admittance $j\omega_0C\nu$ becomes $-j\omega_0C/\nu$. Every element of H therefore has at $\nu$ the complex conjugate of the impedance that its counterpart has at $1/\nu$. By Kirchhoff's laws the scattering parameters are rational functions of the element impedances with real coefficients, so

$$S_{mn}^{\mathrm H}(\nu)=\left[S_{mn}^{\mathrm L}(1/\nu)\right]^* . \tag{A1}$$

Suppose that $S_{21}^{\mathrm L}$ is finite and nonzero near $\nu=1$, and write it as $\exp[-a(u)-j\Theta(u)]$ with a smooth attenuation $a$ and phase lag $\Theta$. Equation (A1) gives $S_{21}^{\mathrm H}=\exp[-a(-u)+j\Theta(-u)]$. The phase step $\Delta=\arg S_{21}^{\mathrm H}-\arg S_{21}^{\mathrm L}$ and the amplitude imbalance $\Lambda=\ln\lvert S_{21}^{\mathrm H}/S_{21}^{\mathrm L}\rvert$ are then

$$\Delta(u)=\Theta(u)+\Theta(-u),\qquad \Lambda(u)=a(u)-a(-u). \tag{A2}$$

This is the general statement: **the phase step is even in $\ln(f/f_0)$ and the amplitude imbalance is odd.** Expansion about the centre gives

$$\Delta=2\Theta(0)+\Theta''(0)\,u^2+O(u^4),\qquad \Lambda=2a'(0)\,u+O(u^3), \tag{A3}$$

where primes denote derivatives with respect to $u$. The step has no first-order frequency error.

The group delays $\tau=-d\arg S_{21}/d\omega$ of the two states are $\tau_{\mathrm L}=\Theta'(u)/\omega$ and $\tau_{\mathrm H}=\Theta'(-u)/\omega$. Since $d\Delta/d\omega=\tau_{\mathrm L}-\tau_{\mathrm H}$, the step is stationary at $f_0$ because the two delays coincide there.

## A.2 The smallest matched ladder

Define the chain matrix by $(V_1,\,Z_0I_1)^{\mathsf T}=M\,(V_2,\,Z_0I_2)^{\mathsf T}$, with $I_1$ entering port 1 and $I_2$ leaving port 2. A series impedance $z$ and a shunt admittance $y$ have the matrices

$$\begin{pmatrix}1&z\\0&1\end{pmatrix},\qquad\begin{pmatrix}1&0\\y&1\end{pmatrix},$$

and the matrices of cascaded elements multiply. Between equal terminations,

$$S_{21}=\frac1P,\qquad S_{11}=\frac{M_{11}+M_{12}-M_{21}-M_{22}}{2P},\qquad P=\frac12\sum_{m,n}M_{mn}. \tag{A4}$$

Consider first a series reactance $x$ and a shunt susceptance $b$. The numerator of $S_{11}$ is $\mp xb+j(x-b)$, the upper sign applying when the series element comes first. It vanishes if and only if $x=b=0$, which is a through connection with no phase shift. A reactive ladder that is matched and shifts the phase thus needs at least three elements.

The symmetric T, with two series arms $z$ and one shunt arm $y$, has

$$M=\begin{pmatrix}1+zy&z(2+zy)\\y&1+zy\end{pmatrix},\qquad P=\tfrac12(1+z)\left[2+y(1+z)\right]. \tag{A5}$$

In the low-pass state the series arms are inductors and the shunt arm is a capacitor, so $z=jx\nu$ and $y=jb\nu$ with $x,b>0$. At $\nu=1$ the numerator of $S_{11}$ is $j(2x-x^2b-b)$, and the match requires

$$b=\frac{2x}{1+x^2}.$$

For a prescribed step $\varphi$ with $0<\varphi<2\pi$, this condition is met by

$$x=\tan\frac\varphi4,\qquad b=\sin\frac\varphi2 . \tag{A6}$$

Then $1-xb=\cos(\varphi/2)$, and at the centre frequency

$$M=\begin{pmatrix}\cos(\varphi/2)&j\sin(\varphi/2)\\j\sin(\varphi/2)&\cos(\varphi/2)\end{pmatrix},\qquad S_{21}^{\mathrm L}=e^{-j\varphi/2}.$$

The high-pass partner has $z=-jx/\nu$ and $y=-jb/\nu$. By (A1) it is also matched at $f_0$, where $S_{21}^{\mathrm H}=e^{+j\varphi/2}$. The two states therefore differ in phase by $\varphi$. Their series (s) and shunt (p) elements are

$$\begin{aligned}\text{low-pass:}\quad&L_s=\frac{xZ_0}{\omega_0},&\quad C_p&=\frac{b}{\omega_0Z_0},\\ \text{high-pass:}\quad&C_s=\frac{1}{x\omega_0Z_0},&\quad L_p&=\frac{Z_0}{b\omega_0}.\end{aligned} \tag{A7}$$

## A.3 Closed-form response of the T pair

Eliminating $b$ from (A5) gives, for the low-pass state,

$$P(\nu)=\frac{(1+jx\nu)\,(1+x^2-x^2\nu^2+jx\nu)}{1+x^2}. \tag{A8}$$

Both factors in the numerator have a positive imaginary part for $\nu>0$, so each has an argument between $0$ and $\pi$. The continuous phase lag that starts from zero at zero frequency is

$$\Theta=\arctan(x\nu)+\frac\pi2-\arctan\frac{1+x^2-x^2\nu^2}{x\nu}. \tag{A9}$$

With $d/du=\nu\,d/d\nu$, its slope is

$$\Theta'=\frac{x\nu}{1+x^2\nu^2}+\frac{x\nu\,(1+x^2+x^2\nu^2)}{(1+x^2-x^2\nu^2)^2+x^2\nu^2}.$$

At the centre this equals $2x$. The phase of each state thus varies to first order in frequency, and the common group delay is

$$\tau_0=\frac{2}{\omega_0}\tan\frac\varphi4 . \tag{A10}$$

Differentiating once more at $u=0$, the two terms of $\Theta'$ contribute $x(1-x^2)/(1+x^2)^2$ and $x(1+7x^2+8x^4)/(1+x^2)^2$. Their sum is the coefficient $\kappa=\Theta''(0)$ in (A3):

$$\Delta=\varphi+\kappa u^2+O(u^4),\qquad \kappa=\frac{2x\,(1+3x^2+4x^4)}{(1+x^2)^2}. \tag{A11}$$

Since $\kappa>0$, the step has a local minimum at $f_0$ for every $\varphi$ in the stated range. In terms of the linear detuning $\delta=\nu-1$, substitution of $u=\delta-\delta^2/2+\dots$ gives

$$\Delta=\varphi+\kappa\delta^2-\kappa\delta^3+O(\delta^4).$$

The cubic term shows that the symmetry pairs frequencies with the geometric mean $f_0$, and not frequencies equally spaced about $f_0$.

The reflection follows from (A4) and the matching condition in the form $2x-b=x^2b$:

$$S_{11}^{\mathrm L}=\frac{jk}{P},\qquad k=\tfrac12x^2b\,\nu(1-\nu^2)=-x^2b\,e^{2u}\sinh u . \tag{A12}$$

The network is lossless, so $\lvert S_{11}\rvert^2+\lvert S_{21}\rvert^2=1$ and $\lvert P\rvert^2=1+k^2$. Near the centre both states have $\lvert S_{11}\rvert=x^2b\,\lvert u\rvert$ to leading order. The mismatch is of first order in the detuning, whereas the phase error is of second order.

## A.4 The 180° bit at 10 GHz

For $\varphi=\pi$, equation (A6) gives $x=b=1$, and

$$P(\nu)=\tfrac12(1+j\nu)(2-\nu^2+j\nu).$$

By (A2) the step is the argument of $P(\nu)P(1/\nu)$. With $w=\nu+1/\nu=2\cosh u$, the first factors of the two polynomials multiply to $jw$ and the second factors to $8-2w^2+jw$. Hence

$$P(\nu)P(1/\nu)=-\cosh u\,\left(\cosh u+4j\sinh^2u\right),$$

and, on the branch with $\Delta(0)=\pi$,

$$\Delta=\pi+\arctan\frac{4\sinh^2u}{\cosh u}=\pi+4u^2-\tfrac23u^4+O(u^6). \tag{A13}$$

The closed form is even in $u$ at all frequencies, as (A2) requires, and its quadratic coefficient agrees with (A11) at $x=1$. Equation (A12) supplies the amplitudes:

$$\lvert S_{11}^{\mathrm{L,H}}\rvert=\frac{e^{\pm2u}\lvert\sinh u\rvert}{\sqrt{1+e^{\pm4u}\sinh^2u}},\qquad \Lambda=\frac12\ln\frac{1+e^{4u}\sinh^2u}{1+e^{-4u}\sinh^2u}=4u^3+O(u^5). \tag{A14}$$

The upper signs belong to the low-pass state.

Model a bit on GaAs by these two T-networks, with no parasitic coupling to the substrate, so that no material constant enters. Take $f_0$ = 10 GHz and $Z_0$ = 50 Ω. By (A7) all three inductors have 0.796 nH and all three capacitors have 0.318 pF. By (A10) each state delays the signal by 31.8 ps at the centre.

The table evaluates (A13) and (A14). Its first and last rows are at reciprocal values of $\nu$, as are its second and fourth. The imbalance in decibels is $20\Lambda/\ln10$.

| $f$ (GHz) | $\Delta-\pi$ (degrees) | $4u^2$ (degrees) | $\lvert S_{11}^{\mathrm L}\rvert$ | $\lvert S_{11}^{\mathrm H}\rvert$ | Imbalance (dB) |
|---|---|---|---|---|---|
| 8.00 | 11.18 | 11.41 | 0.143 | 0.332 | -0.417 |
| 9.00 | 2.54 | 2.54 | 0.085 | 0.129 | -0.042 |
| 10.00 | 0 | 0 | 0 | 0 | 0 |
| 11.11 | 2.54 | 2.54 | 0.129 | 0.085 | 0.042 |
| 12.50 | 11.18 | 11.41 | 0.332 | 0.143 | 0.417 |

Under $\nu\to1/\nu$ the phase error repeats, the two reflections change places and the imbalance changes sign, in accordance with (A1) and (A2).

The phase error grows monotonically with $\lvert u\rvert$, because $\sinh^2u/\cosh u=\cosh u-1/\cosh u$. A tolerance $\eta<\pi/2$ therefore defines a single band $\lvert u\rvert\le u_\eta$. Setting the error equal to $\eta$ gives a quadratic equation for $\cosh u_\eta$, whose positive root is

$$\cosh u_\eta=\frac{\tan\eta}{8}+\sqrt{1+\left(\frac{\tan\eta}{8}\right)^2}. \tag{A15}$$

The band edges are $f_0e^{\pm u_\eta}$. The width is $2f_0\sinh u_\eta$, which is $f_0\sqrt\eta$ to leading order in $\eta$, measured in radians. For a tolerance of 2° the band runs from 9.11 to 10.98 GHz and is 1.87 GHz wide. By (A14) the largest reflection within it occurs at the upper edge for the low-pass state and at the lower edge for the high-pass state. Its magnitude is 0.112, a return loss of 19.0 dB.

## A.5 The same bit with switch resistance

The derivation of (A1) allows resistors, so the step should remain even when the bit is lossy. Give each of the two closed switches, one at either port, a frequency-independent series resistance $R_{\mathrm{on}}$ that is the same in both states. With $r=R_{\mathrm{on}}/Z_0$ and $p=1+r$, the low-pass arms are $z=r+j\nu$ and $y=j\nu$, and (A5) becomes

$$P(\nu)=\tfrac12(p+j\nu)(2-\nu^2+jp\nu). \tag{A16}$$

At the centre $P=j(1+p^2)/2$. The lag remains $\pi/2$ for any $r$, while the transmission falls to $2/(1+p^2)$ and the reflection becomes $r^2/(1+p^2)$. Pairing the factors as before gives

$$4P(\nu)P(1/\nu)=(p^2-1+jpw)\,(9-p^2-2w^2+jpw),$$

and with $w^2=4+4\sinh^2u$ the argument of this product is

$$\Delta=\pi+\arctan\frac{16\,p\cosh u\,\sinh^2u}{(1+p^2)^2+4(3p^2-2)\sinh^2u}. \tag{A17}$$

The denominator is positive for $p\ge1$, and (A17) reduces to (A13) at $p=1$. The step is still even in $u$, now with the quadratic coefficient $16p/(1+p^2)^2$.

The slopes of attenuation and phase follow from $\ln P=a+j\Theta$. The logarithmic derivative of (A16) at the centre is

$$a'(0)+j\Theta'(0)=\frac{p^2-1+4jp}{1+p^2}. \tag{A18}$$

By (A3) the imbalance thus acquires a linear term, $2u\,(p^2-1)/(p^2+1)$.

For an assumed $R_{\mathrm{on}}$ = 2.5 Ω the model has an insertion loss of 0.434 dB at $f_0$, and the quadratic coefficient changes from 4 to 3.80. At the upper edge of the band found in Section A.4, the phase error is 1.90° and the imbalance is 0.108 dB, compared with 2° and 0.0289 dB for lossless switches.

## A.6 Which premise gives which property

The evenness of the step follows from (A1) and needs neither a match nor the absence of loss, as (A17) illustrates. For lossless switches the element values (A6) fix the size of the step and the match at $f_0$. For $\varphi=\pi$, equation (A17) shows that the step at $f_0$ keeps its value with switch resistance as well. The cubic onset of the imbalance in (A14) follows from match and losslessness together. Any lossless network has $a\ge0$, and a match at the centre makes $a(0)=0$ a minimum, so that $a'(0)=0$ and the linear term of $\Lambda$ in (A3) drops out.

When (A1) is violated, the correct step at the centre does not imply stationarity. Let the switch resistances differ between the two states, giving parameters $p_{\mathrm L}$ and $p_{\mathrm H}$. The step at $f_0$ is still $\pi$, but (A18) gives

$$\Delta'(0)=\frac{4p_{\mathrm L}}{1+p_{\mathrm L}^2}-\frac{4p_{\mathrm H}}{1+p_{\mathrm H}^2}.$$

The function $4p/(1+p^2)$ decreases strictly for $p\ge1$, so this slope is nonzero whenever the resistances differ.

Match and losslessness do not imply stationarity either. Let the two states be matched, lossless transverse-electromagnetic lines filled with GaAs. Assume a frequency-independent relative permittivity equal to the compiled static value $\varepsilon_r$ = 12.87 (Rakita 2019). With $c$ the speed of light in vacuum, a length difference $\ell=c/(2f_0\sqrt{\varepsilon_r})$ = 4.18 mm gives

$$\Delta=\frac{2\pi f\sqrt{\varepsilon_r}\,\ell}{c}=\pi e^{u},\qquad \Delta'(0)=\pi .$$

The delays of these two states differ at every frequency, and the band within the tolerance $\eta$ has the width $2\eta f_0/\pi$. For 2° this is 0.222 GHz, against 1.87 GHz for the lossless T pair. The ratio of the widths, here 8.43, is $\pi/(2\sqrt\eta)$ to leading order: removing the linear phase error changes the dependence of bandwidth on tolerance from $\eta$ to $\sqrt\eta$.